**Exact charge gap of the half-filled Hubbard dimer**

The program tests $\Delta_c=E(3)+E(1)-2E(2)=\sqrt{U^2+16t^2}-2t$, where $E(N)$ is the lowest energy with $N$ electrons, $t$ the hopping and $U$ the on-site repulsion. It builds the fermion operators in the full Fock space, diagonalizes the Hamiltonian for six ratios $U/t$ from 0 to 50, and asserts that the energies and the gap agree with the formulas. Further assertions cover the matrix elements, the weak and strong repulsion limits, the ionic weight, the dipole excitation and the gap with intersite repulsion. The ring of three dimers and the two-orbital dimer are asserted to return to the simple dimer when the links vanish or the second orbital lies very high. For $t=0.5$ eV and $U=2$ eV the output shows a gap of 1.83 eV, or $3.66\,t$, of which $2\,t$ is present without repulsion. Among the neglected effects that it sizes, a second orbital changes the gap most, lowering it to 1.30 eV.

## Numerical check

```python
# Result under test: the half-filled Hubbard dimer has the charge gap
#   gap = E(3) + E(1) - 2 E(2) = sqrt(U^2 + 16 t^2) - 2 t,
# which is (4 sqrt(2) - 2) t, about 3.66 t, at U = 4 t.
# E(N): lowest energy with N electrons; t: hopping; U: on-site repulsion.
# Energies are in eV in the example. The independent road is exact
# diagonalization with fermion operators in the full Fock space.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const


def annihilators(modes):
    """Jordan-Wigner matrices of the annihilation operators."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sp.diags([1.0, -1.0]).tocsr()
    ops = []
    for m in range(modes):
        op = sp.identity(1, format="csr")
        for k in range(modes):
            factor = parity if k < m else lower if k == m else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        ops.append(op)
    return ops


def electron_count(c):
    total = sum((a.T @ a).diagonal() for a in c)
    return np.rint(total).astype(int)


def sector(H, count, n):
    """All eigenvalues with n electrons, ascending."""
    idx = np.flatnonzero(count == n)
    return np.linalg.eigvalsh(H[idx][:, idx].toarray())


def charge_gap(H, count, n):
    return (sector(H, count, n + 1)[0] + sector(H, count, n - 1)[0]
            - 2 * sector(H, count, n)[0])


def hubbard(c, bonds, U, site_energy=None, V=0.0):
    """Modes 2i and 2i+1 are spin up and down on site i; V acts on bonds."""
    sites = len(c) // 2
    num = [a.T @ a for a in c]
    H = sp.csr_matrix(c[0].shape)
    for i in range(sites):
        H = H + U * (num[2 * i] @ num[2 * i + 1])
        if site_energy is not None:
            H = H + site_energy[i] * (num[2 * i] + num[2 * i + 1])
    for i, j, hop in bonds:
        for s in (0, 1):
            move = c[2 * i + s].T @ c[2 * j + s]
            H = H - hop * (move + move.T)
        if V:
            H = H + V * ((num[2 * i] + num[2 * i + 1])
                         @ (num[2 * j] + num[2 * j + 1]))
    return H.tocsr()


def kanamori(c, sites, hop, U, J, split):
    """Two orbitals per site; only the lower one hops between two sites."""
    num = [a.T @ a for a in c]
    H = sp.csr_matrix(c[0].shape)
    for i in range(sites):
        au, ad, bu, bd = range(4 * i, 4 * i + 4)
        H = H + split * (num[bu] + num[bd])
        H = H + U * (num[au] @ num[ad] + num[bu] @ num[bd])
        H = H + (U - 2 * J) * ((num[au] + num[ad]) @ (num[bu] + num[bd]))
        H = H - J * (num[au] @ num[bu] + num[ad] @ num[bd])
        flip = c[au].T @ c[ad] @ c[bd].T @ c[bu]
        pair = c[au].T @ c[ad].T @ c[bd] @ c[bu]
        H = H - J * (flip + flip.T) + J * (pair + pair.T)
    if sites == 2:
        for s in (0, 1):
            move = c[s].T @ c[4 + s]
            H = H - hop * (move + move.T)
    return H.tocsr()


def gap_formula(t, U):
    return np.sqrt(U**2 + 16 * t**2) - 2 * t


c4 = annihilators(4)
n4 = electron_count(c4)
for a in range(4):
    for b in range(4):
        anti = (c4[a] @ c4[b].T + c4[b].T @ c4[a]).toarray()
        assert np.allclose(anti, np.eye(16) * (a == b))

# Energies and gap for weak to strong repulsion, with a common site energy.
for ratio in (0.0, 0.5, 1.0, 4.0, 12.0, 50.0):
    H = hubbard(c4, [(0, 1, 1.0)], ratio)
    root = np.sqrt(ratio**2 + 16)
    assert abs(sector(H, n4, 1)[0] + 1) < 1e-10
    two = np.sort([0, 0, 0, ratio, (ratio - root) / 2, (ratio + root) / 2])
    assert np.allclose(sector(H, n4, 2), two, atol=1e-10)
    assert np.allclose(sector(H, n4, 3),
                       [ratio - 1] * 2 + [ratio + 1] * 2, atol=1e-10)
    assert abs(charge_gap(H, n4, 2) - gap_formula(1.0, ratio)) < 1e-10
    shifted = hubbard(c4, [(0, 1, 1.0)], ratio, [-0.7, -0.7])
    assert abs(charge_gap(shifted, n4, 2) - charge_gap(H, n4, 2)) < 1e-10
gap_free = charge_gap(hubbard(c4, [(0, 1, 1.0)], 0.0), n4, 2)
assert abs(gap_free - 2) < 1e-10
strong = charge_gap(hubbard(c4, [(0, 1, 1.0)], 200.0), n4, 2)
assert abs(strong - (200 - 2 + 8 / 200)) < 1e-5  # next term is 32/200^3

# Example parameters.
t, U = 0.5, 2.0                    # eV
distance, field, temp = 0.3, 1.0, 350.0  # nm, MV/cm, K
H = hubbard(c4, [(0, 1, t)], U)
E1, E2, E3 = (sector(H, n4, n)[0] for n in (1, 2, 3))
gap = E3 + E1 - 2 * E2
assert abs(gap / t - 3.66) < 0.005

# Matrix elements between explicitly constructed states.
vac = np.zeros(16)
vac[0] = 1.0
up1, dn1, up2, dn2 = [a.T for a in c4]
covalent = (up1 @ (dn2 @ vac) - dn1 @ (up2 @ vac)) / np.sqrt(2)
ionic = (up1 @ (dn1 @ vac) + up2 @ (dn2 @ vac)) / np.sqrt(2)
assert abs(covalent @ (H @ ionic) + 2 * t) < 1e-12
assert abs(covalent @ (H @ covalent)) < 1e-12
assert abs(ionic @ (H @ ionic) - U) < 1e-12
hole2 = up1 @ (dn1 @ (up2 @ vac))
hole1 = up1 @ (up2 @ (dn2 @ vac))
assert abs(hole2 @ (H @ hole1) - t) < 1e-12

# Ground state, ionic weight, dipole excitation and one-particle peaks.
idx2 = np.flatnonzero(n4 == 2)
vals, vecs = np.linalg.eigh(H[idx2][:, idx2].toarray())
ground = np.zeros(16)
ground[idx2] = vecs[:, 0]
num4 = [a.T @ a for a in c4]
double = num4[0] @ num4[1] + num4[2] @ num4[3]
ionic_weight = ground @ (double @ ground)
assert abs(ionic_weight - (1 - U / np.sqrt(U**2 + 16 * t**2)) / 2) < 1e-10
step = 1e-4
slope = (sector(hubbard(c4, [(0, 1, t)], U + step), n4, 2)[0]
         - sector(hubbard(c4, [(0, 1, t)], U - step), n4, 2)[0]) / (2 * step)
assert abs(slope - ionic_weight) < 1e-6
dipole = num4[0] + num4[1] - num4[2] - num4[3]
excited = dipole @ ground
assert np.linalg.norm(excited) > 0.1
assert np.linalg.norm(H @ excited - U * excited) < 1e-10
dipole_gap = U - E2
spin_gap = vals[1] - vals[0]
assert abs(spin_gap + E2) < 1e-10
assert dipole_gap > gap > spin_gap


def peak_weight(state, n, energy):
    idx = np.flatnonzero(n4 == n)
    e, v = np.linalg.eigh(H[idx][:, idx].toarray())
    amplitudes = v.T @ state[idx]
    return np.sum(amplitudes[np.abs(e - energy) < 1e-9]**2)


add_weight = peak_weight(up1 @ ground, 3, E3)
remove_weight = peak_weight(c4[0] @ ground, 1, E1)
assert add_weight > 0.1 and remove_weight > 0.1

# Intersite repulsion from a screened Coulomb law.
permittivity = 10.0
V = const.e / (4 * np.pi * const.epsilon_0 * permittivity * distance * 1e-9)
gap_V = charge_gap(hubbard(c4, [(0, 1, t)], U, V=V), n4, 2)
assert abs(gap_V - (V - 2 * t + np.sqrt((U - V)**2 + 16 * t**2))) < 1e-10

# Hopping between dimers in a ring of three dimers.
c12 = annihilators(12)
n12 = electron_count(c12)
t_between = 0.1


def ring_gap(link):
    bonds = [(0, 1, t), (2, 3, t), (4, 5, t),
             (1, 2, link), (3, 4, link), (5, 0, link)]
    return charge_gap(hubbard(c12, bonds, U), n12, 6)


assert abs(ring_gap(0.0) - gap) < 1e-9
gap_ring = ring_gap(t_between)

# Second orbital with Hund exchange.
J, split = 0.3, 0.3
atom = sector(kanamori(c4, 1, 0.0, U, J, 0.0), n4, 2)
assert np.allclose(atom, [U - 3 * J] * 3 + [U - J] * 2 + [U + J], atol=1e-10)
c8 = annihilators(8)
n8 = electron_count(c8)
far = charge_gap(kanamori(c8, 2, t, U, J, 1e5), n8, 2)
assert abs(far - gap) < 1e-5  # leftover virtual pair hopping is near J^2/1e5
gap_orbital = charge_gap(kanamori(c8, 2, t, U, J, split), n8, 2)

# Potential drop of the applied field: 1 MV/cm times 1 nm is 0.1 V.
drop = field * 1e8 * distance * 1e-9
gap_field = charge_gap(
    hubbard(c4, [(0, 1, t)], U, [drop / 2, -drop / 2]), n4, 2)
field_scale = gap / (distance * 1e-9) / 1e8

# Thermal occupation with chemical potential U/2.
kT = const.k * temp / const.e
levels = {n: sector(H, n4, n) - n * U / 2 for n in range(5)}
base = levels[2][0]
weights = {n: np.exp(-(e - base) / kT) for n, e in levels.items()}
Z = sum(w.sum() for w in weights.values())
triplet_pop = weights[2][1:4].sum() / Z
charged_pop = sum(weights[n].sum() for n in (0, 1, 3, 4)) / Z
assert abs(charged_pop / (4 * np.exp(-gap / (2 * kT))) - 1) < 1e-4

print(f"hopping t = {t:.3f} eV")
print(f"on-site repulsion U = {U:.3f} eV")
print(f"ratio U/t = {U / t:.3f}")
print(f"one-electron energy E(1) = {E1:.4f} eV")
print(f"two-electron energy E(2) = {E2:.4f} eV")
print(f"three-electron energy E(3) = {E3:.4f} eV")
print(f"removal cost E(1)-E(2) = {E1 - E2:.4f} eV")
print(f"addition cost E(3)-E(2) = {E3 - E2:.4f} eV")
print(f"charge gap = {gap:.4f} eV")
print(f"charge gap / t = {gap / t:.4f}")
print(f"charge gap / t at U=0 = {gap_free:.4f}")
print(f"increase of gap / t due to U = {gap / t - gap_free:.4f}")
print(f"gap / t at U/t=200 = {strong:.4f}")
print(f"ionic weight of ground state = {ionic_weight:.4f}")
print(f"singlet-triplet gap = {spin_gap:.4f} eV")
print(f"dipole excitation in one dimer = {dipole_gap:.4f} eV")
print(f"addition peak weight, site 1 spin up = {add_weight:.4f}")
print(f"removal peak weight, site 1 spin up = {remove_weight:.4f}")
print(f"site distance = {distance:.2f} nm")
print(f"relative permittivity = {permittivity:.1f}")
print(f"intersite repulsion V = {V:.4f} eV")
print(f"gap with V = {gap_V:.4f} eV")
print(f"gap shift from V = {gap_V - gap:+.4f} eV")
print(f"hopping between dimers = {t_between:.3f} eV")
print(f"gap in ring of three dimers = {gap_ring:.4f} eV")
print(f"gap shift from hopping between dimers = {gap_ring - gap:+.4f} eV")
print(f"Hund exchange J = {J:.3f} eV")
print(f"second-orbital energy above first = {split:.3f} eV")
print(f"gap with second orbital = {gap_orbital:.4f} eV")
print(f"gap shift from second orbital = {gap_orbital - gap:+.4f} eV")
print(f"applied field = {field:.2f} MV/cm")
print(f"potential-energy drop across dimer = {drop:.4f} eV")
print(f"gap shift from field = {gap_field - gap:+.3e} eV")
print(f"field with drop equal to gap = {field_scale:.1f} MV/cm")
print(f"temperature = {temp:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"thermal triplet population = {triplet_pop:.3e}")
print(f"thermal population of charged dimers = {charged_pop:.3e}")
print("no test failed")
```

It prints:

```
hopping t = 0.500 eV
on-site repulsion U = 2.000 eV
ratio U/t = 4.000
one-electron energy E(1) = -0.5000 eV
two-electron energy E(2) = -0.4142 eV
three-electron energy E(3) = 1.5000 eV
removal cost E(1)-E(2) = -0.0858 eV
addition cost E(3)-E(2) = 1.9142 eV
charge gap = 1.8284 eV
charge gap / t = 3.6569
charge gap / t at U=0 = 2.0000
increase of gap / t due to U = 1.6569
gap / t at U/t=200 = 198.0400
ionic weight of ground state = 0.1464
singlet-triplet gap = 0.4142 eV
dipole excitation in one dimer = 2.4142 eV
addition peak weight, site 1 spin up = 0.4268
removal peak weight, site 1 spin up = 0.4268
site distance = 0.30 nm
relative permittivity = 10.0
intersite repulsion V = 0.4800 eV
gap with V = 1.9920 eV
gap shift from V = +0.1636 eV
hopping between dimers = 0.100 eV
gap in ring of three dimers = 1.7239 eV
gap shift from hopping between dimers = -0.1046 eV
Hund exchange J = 0.300 eV
second-orbital energy above first = 0.300 eV
gap with second orbital = 1.2954 eV
gap shift from second orbital = -0.5330 eV
applied field = 1.00 MV/cm
potential-energy drop across dimer = 0.0300 eV
gap shift from field = -3.407e-04 eV
field with drop equal to gap = 60.9 MV/cm
temperature = 350 K
thermal energy kT = 0.03016 eV
thermal triplet population = 3.256e-06
thermal population of charged dimers = 2.741e-13
no test failed
```
